**Stationary slopes of the noisy growth equation with the one-third discretisation**

The program tests that $(u^2+uv+v^2)/3$, with $u$ and $v$ the slopes on either side of a site, keeps the slope density $\exp[-(\nu a/2D)\sum u^2]$ stationary. Here $a$ is the cell size, $\nu$ the relaxation coefficient, $D$ the noise coefficient and $\lambda$ the nonlinear coefficient. It asserts that the symbolic Fokker–Planck residual on a ring of five cells vanishes for any tilt, and that stationarity with normalised weights forces all three to be 1/3. Stochastic runs at coupling $g=\lambda\sqrt{Da/\nu^3}=2.5$ are asserted to agree with the predicted slope moments and mean speed within sampling tolerances. For the squared central difference, the program asserts a skewed curvature $c=u-v$ and the balance $\langle c^2\rangle=2+(g/24)\langle c^3\rangle$. The output shows $\langle c^3\rangle=0.0005$ for the one-third form and 0.454 for the central form, while $\langle u^2\rangle$ is nearly the same in both. For an atomic step on Si(111) with rough typical inputs, it prints a width of 3.7 nm over a length of 500 nm, and sizes several neglected effects.

## Check in Python

```python
"""
Result under test: for the noisy growth equation on a ring of cells of width a,
  dh_j/dt = V + nu*(u - v)/a + (lam/2)*Q_j + noise,  noise strength 2D/a,
  u = (h[j+1]-h[j])/a,  v = (h[j]-h[j-1])/a,  Q_j = (u^2 + u*v + v^2)/3,
the Gaussian slope density exp(-(nu*a/2D) * sum u^2) is stationary for every lam.
Symbols: h height, nu relaxation coefficient, D noise coefficient,
lam nonlinear coefficient, V uniform speed, m mean tilt.
Dimensionless runs: slopes in units sqrt(D/(nu*a)), time in units a^2/nu,
coupling g = lam*sqrt(D*a/nu^3).
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import solve_discrete_lyapunov

# ---------- symbolic Fokker-Planck residual on a ring of five cells ----------
nu, D, a, lam = sp.symbols("nu D a lam", positive=True)
V, m, al, be, ga = sp.symbols("V m alpha beta gamma", real=True)
ring = 5
h = sp.symbols("h0:5", real=True)


def fokker_planck_residual(w_uu, w_uv, w_vv, tilt):
    """(dP/dt)/P for the Gaussian density, expanded as a polynomial."""
    slope = []
    for j in range(ring):
        jump = ring * a * tilt if j == ring - 1 else 0
        slope.append((h[(j + 1) % ring] + jump - h[j]) / a)
    log_p = -nu * a / (2 * D) * sum(s**2 for s in slope)
    total = 0
    for j in range(ring):
        u, v = slope[j], slope[j - 1]
        drift = (V + nu * (u - v) / a
                 + lam / 2 * (w_uu * u**2 + w_uv * u * v + w_vv * v**2))
        grad = sp.diff(log_p, h[j])
        total += -sp.diff(drift, h[j]) - drift * grad
        total += D / a * (sp.diff(grad, h[j]) + grad**2)
    return sp.expand(total)


third = sp.Rational(1, 3)
assert fokker_planck_residual(third, third, third, m) == 0
quarter = sp.Rational(1, 4)
assert fokker_planck_residual(quarter, 2 * quarter, quarter, 0) != 0
conditions = sp.Poly(fokker_planck_residual(al, be, ga, 0), *h).coeffs()
conditions.append(al + be + ga - 1)
weights = sp.solve(conditions, [al, be, ga], dict=True)
assert len(weights) == 1
assert all(weights[0][s] == third for s in (al, be, ga))

# ---------- smooth-profile expansion of the discretised squared slope ----------
s1, s2, s3, x = sp.symbols("s1 s2 s3 x", real=True)
profile = s1 * x + s2 * x**2 / 2 + s3 * x**3 / 6
right = sp.expand(profile.subs(x, a) / a)
left = sp.expand(-profile.subs(x, -a) / a)
q_smooth = sp.expand((right**2 + right * left + left**2) / 3)
assert sp.expand(q_smooth.coeff(a, 0) - s1**2) == 0
assert q_smooth.coeff(a, 1) == 0
assert sp.expand(q_smooth.coeff(a, 2) - s1 * s3 / 3 - s2**2 / 12) == 0


# ---------- stochastic runs from a flat start ----------
def ring_laplacian(n):
    eye = np.eye(n)
    return 2 * eye - np.roll(eye, 1, axis=0) - np.roll(eye, -1, axis=0)


def simulate(central, g, n, copies, dt, t_relax, t_measure, seed):
    """Heun steps; returns sampled moments and the measured mean speed."""
    rng = np.random.default_rng(seed)
    height = np.zeros((n, copies))

    def drift(y):
        u = np.roll(y, -1, axis=0) - y
        v = np.roll(u, 1, axis=0)
        if central:
            q = 0.25 * (u + v) ** 2
        else:
            q = (u * u + u * v + v * v) / 3
        return u - v + 0.5 * g * q

    n_relax, n_measure = round(t_relax / dt), round(t_measure / dt)
    samples = []
    start_mean = 0.0
    for step in range(n_relax + n_measure):
        if step == n_relax:
            start_mean = height.mean()
        kick = np.sqrt(2 * dt) * rng.standard_normal(height.shape)
        f0 = drift(height)
        f1 = drift(height + dt * f0 + kick)
        height = height + 0.5 * dt * (f0 + f1) + kick
        if step >= n_relax and step % 5 == 0:
            u = np.roll(height, -1, axis=0) - height
            v = np.roll(u, 1, axis=0)
            c = u - v
            samples.append([np.mean(u * u), np.mean(u * v),
                            np.mean(c * c), np.mean(c * c * c)])
    speed = (height.mean() - start_mean) / (n_measure * dt)
    return np.mean(samples, axis=0), speed


g_run, n_run, copies, dt_run = 2.5, 12, 3000, 0.02
t_relax, t_measure = 20.0, 20.0
good, good_speed = simulate(False, g_run, n_run, copies, dt_run,
                            t_relax, t_measure, 11)
cent, cent_speed = simulate(True, g_run, n_run, copies, dt_run,
                            t_relax, t_measure, 11)
pred_uu, pred_uv = 1 - 1 / n_run, -1 / n_run
pred_speed = 0.5 * g_run * (2 / 3 - 1 / n_run)
cent_balance = 2 + g_run / 24 * cent[3]
# tolerances are several standard errors of the sampled averages
assert abs(good[0] - pred_uu) < 0.01
assert abs(good[1] - pred_uv) < 0.01
assert abs(good[2] - 2) < 0.015
assert abs(good[3]) < 0.05
assert abs(good_speed - pred_speed) < 0.012
assert cent[3] > 0.2
assert abs(cent[2] - cent_balance) < 0.015

# ---------- bias of a finite time step, linear equation ----------
lap = ring_laplacian(n_run)
eye = np.eye(n_run)
uniform = np.ones((n_run, n_run)) / n_run
euler_map = eye - dt_run * lap - uniform
euler_cov = solve_discrete_lyapunov(euler_map, 2 * dt_run * lap)
heun_map = eye - dt_run * lap + 0.5 * dt_run**2 * lap @ lap - uniform
half = eye - 0.5 * dt_run * lap
heun_cov = solve_discrete_lyapunov(heun_map, 2 * dt_run * half @ lap @ half)
rates = 2 - 2 * np.cos(2 * np.pi * np.arange(1, n_run) / n_run)
euler_formula = np.sum(1 / (1 - rates * dt_run / 2)) / n_run
assert abs(euler_cov[0, 0] - euler_formula) < 1e-9
euler_bias = euler_cov[0, 0] / pred_uu - 1
heun_bias = heun_cov[0, 0] / pred_uu - 1
assert abs(heun_bias) < 0.1 * abs(euler_bias)

# ---------- worked example: advancing step on Si(111), rough typical values ----------
temperature = 1170.0      # K
stiffness = 0.30          # eV/nm
mobility = 5.0e4          # nm^3/s
step_speed = 100.0        # nm/s
terrace = 100.0           # nm
atom_area = 0.064         # nm^2 per atom in the bilayer
cell = 5.0                # nm
cells = 100
length = cell * cells
kT = constants.k * temperature / constants.e
nu_x = mobility * stiffness / kT
D_x = mobility
lam_x = step_speed
var_x = D_x / (nu_x * cell)
w2_x = D_x * length / (12 * nu_x) * (1 - 1 / cells**2)
q_x = var_x * (2 / 3 - 1 / cells)
excess_x = 0.5 * lam_x * q_x
size_shift = -lam_x * D_x / (2 * nu_x * length)

# moments from the numerical inverse of the quadratic form
height_cov = D_x * cell / nu_x * np.linalg.pinv(ring_laplacian(cells))
diff_op = (np.roll(np.eye(cells), 1, axis=1) - np.eye(cells)) / cell
slope_cov = diff_op @ height_cov @ diff_op.T
q_direct = (slope_cov[1, 1] + slope_cov[1, 0] + slope_cov[0, 0]) / 3
assert abs(np.trace(height_cov) / cells / w2_x - 1) < 1e-8
assert abs(q_direct / q_x - 1) < 1e-8
assert abs(slope_cov[0, 0] / (var_x * (1 - 1 / cells)) - 1) < 1e-8

width = np.sqrt(w2_x)
relax_time = length**2 / (4 * np.pi**2 * nu_x)
g_x = lam_x * np.sqrt(D_x * cell / nu_x**3)
crossover_mm = nu_x**3 / (lam_x**2 * D_x) * 1e-6
quartic_share = 3 * var_x / 4
curvature_share = var_x
shot_share = step_speed * atom_area / (2 * mobility)
gap_sd = terrace / (np.sqrt(2) * width)
meander_share = step_speed * terrace / 2 / nu_x
assert max(quartic_share, curvature_share, meander_share) < 0.1
assert gap_sd > 5

print("weights of uu, uv, vv from stationarity:",
      weights[0][al], weights[0][be], weights[0][ga])
print("-- dimensionless runs --")
print(f"coupling g: {g_run}; cells: {n_run}; copies: {copies}")
print(f"time step: {dt_run}; relaxation, measuring time: {t_relax}, {t_measure}")
print(f"one-third form <uu>: {good[0]:.4f}, predicted {pred_uu:.4f}")
print(f"one-third form <uv>: {good[1]:.4f}, predicted {pred_uv:.4f}")
print(f"one-third form <cc>: {good[2]:.4f}, predicted 2")
print(f"one-third form <ccc>: {good[3]:.4f}, predicted 0")
print(f"one-third form speed: {good_speed:.4f}, predicted {pred_speed:.4f}")
print(f"central form <uu>: {cent[0]:.4f}")
print(f"central form <cc>: {cent[2]:.4f}, balance gives {cent_balance:.4f}")
print(f"central form <ccc>: {cent[3]:.4f}")
print(f"central form speed: {cent_speed:.4f}")
print(f"linear slope-variance bias, Euler step: {100*euler_bias:.3f} %")
print(f"linear slope-variance bias, Heun step: {100*heun_bias:.4f} %")
print("-- step on Si(111), rough typical inputs --")
print(f"temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"step stiffness: {stiffness:.2f} eV/nm")
print(f"step mobility = D: {mobility:.2e} nm^3/s")
print(f"step speed = lambda: {step_speed:.0f} nm/s")
print(f"terrace width: {terrace:.0f} nm; atom area: {atom_area} nm^2")
print(f"cell: {cell:.1f} nm; cells: {cells}; length: {length:.0f} nm")
print(f"nu: {nu_x:.3e} nm^2/s")
print(f"D/nu: {D_x/nu_x:.4f} nm")
print(f"free slope variance D/(nu a): {var_x:.5f}")
print(f"rms slope: {np.sqrt(var_x):.4f}")
print(f"mean discretised squared slope: {q_x:.5f}")
print(f"mean excess speed: {excess_x:.4f} nm/s")
print(f"size-dependent part of speed: {size_shift:.5f} nm/s")
print(f"squared width: {w2_x:.3f} nm^2; width: {width:.3f} nm")
print(f"slowest relaxation time: {1e3*relax_time:.2f} ms")
print(f"coupling g of the example: {g_x:.3e}")
print(f"crossover length nu^3/(lambda^2 D): {crossover_mm:.2f} mm")
print("-- neglected effects, relative size --")
print(f"quartic term in step length: {100*quartic_share:.2f} %")
print(f"slope factor in curvature term: {100*curvature_share:.2f} %")
print(f"growth shot noise: {100*shot_share:.4f} %")
print(f"diffusive meander drive, one-sided, long-wave limit: {100*meander_share:.2f} %")
print(f"terrace width over rms gap fluctuation about mean step positions: {gap_sd:.1f}")
print("tests ok")
```

Running it gives:

```
weights of uu, uv, vv from stationarity: 1/3 1/3 1/3
-- dimensionless runs --
coupling g: 2.5; cells: 12; copies: 3000
time step: 0.02; relaxation, measuring time: 20.0, 20.0
one-third form <uu>: 0.9158, predicted 0.9167
one-third form <uv>: -0.0833, predicted -0.0833
one-third form <cc>: 1.9981, predicted 2
one-third form <ccc>: 0.0005, predicted 0
one-third form speed: 0.7273, predicted 0.7292
central form <uu>: 0.9157
central form <cc>: 2.0450, balance gives 2.0473
central form <ccc>: 0.4543
central form speed: 0.5041
linear slope-variance bias, Euler step: 2.250 %
linear slope-variance bias, Heun step: -0.0676 %
-- step on Si(111), rough typical inputs --
temperature: 1170 K; kT: 0.1008 eV
step stiffness: 0.30 eV/nm
step mobility = D: 5.00e+04 nm^3/s
step speed = lambda: 100 nm/s
terrace width: 100 nm; atom area: 0.064 nm^2
cell: 5.0 nm; cells: 100; length: 500 nm
nu: 1.488e+05 nm^2/s
D/nu: 0.3361 nm
free slope variance D/(nu a): 0.06722
rms slope: 0.2593
mean discretised squared slope: 0.04414
mean excess speed: 2.2069 nm/s
size-dependent part of speed: -0.03361 nm/s
squared width: 14.002 nm^2; width: 3.742 nm
slowest relaxation time: 42.56 ms
coupling g of the example: 8.713e-04
crossover length nu^3/(lambda^2 D): 6.59 mm
-- neglected effects, relative size --
quartic term in step length: 5.04 %
slope factor in curvature term: 6.72 %
growth shot noise: 0.0064 %
diffusive meander drive, one-sided, long-wave limit: 3.36 %
terrace width over rms gap fluctuation about mean step positions: 18.9
tests ok
```
